**Simulated double-correlation DLTS and the recovered trap profile**

The program tests $\langle N_T\rangle=2N_DW^2D/[g(x_B^2-x_A^2)]$, the depth-weighted mean trap density between the filling edges $x_A$ and $x_B$ of two pulses. Here $D$ is the difference of the two relative capacitance signals, $W$ the depletion width at rest, $N_D$ the doping and $g=e^{-et_1}-e^{-et_2}$ the gate factor for emission rate $e$. The reference is a simulation with free electrons, trap kinetics and small-signal capacitance, and the program asserts that the recovered window means agree with the input profile within 3 % of the Gaussian height; the output shows at most 0.95 %. It also asserts the exponential-integral formula for the equivalent filling edge against quadrature, and the position and width of the simulated edge at one pulse voltage. Further assertions show that the difference signal decays at the trap's own rate more closely than a single transient does, and that leaving out the distance $\lambda$ between filling edge and depletion edge spoils the profile. The differential formula for graded doping is asserted within the depletion approximation, where its largest error is 0.03 % of the local trap density. With ten times more traps the error of the window means rises to about 5 % of the Gaussian height. The sizes of field-enhanced emission, dopant ionization and noise are printed as estimates and are not asserted. The Coulombic rate factor applies to emission straight over the lowered barrier along the field; averaged over directions it is smaller. The factor for phonon-assisted tunnelling leaves out the trap-specific part of the tunnelling time, which can make it much larger.

## Verification by program

```python
"""
Double-correlation DLTS: trap profile from two filling-pulse amplitudes.
Result under test (n-type Schottky diode, reverse voltages positive):
  D = S_A - S_B,  S = [C(t2) - C(t1)] / C_quiescent
  <N_T> = 2 N_D W^2 D / (g (x_B^2 - x_A^2)),  g = exp(-e t1) - exp(-e t2)
  x_P = W_P - lam,  lam^2 = 2 eps (phi_e - kT/q) / (q N_D)
  phi_e = (kT/q) [ln(N_D/n1) - E1(e t_p)]
W, W_P: depletion widths at rest and in the pulse; e: emission rate;
n1 = e/c with c the capture coefficient; t_p: pulse length; E1: exponential
integral; <N_T>: mean trap density in the window, weighted by depth x.
The reference side is a simulation: Poisson equation with free electrons,
trap kinetics, and small-signal capacitance with frozen traps.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
um, cm3 = 1e-6, 1e6
eps = 11.7 * sc.epsilon_0

# ---- chosen inputs (rough silicon values, round trap parameters) ----
N_D = 1e15 * cm3
V_R = 10.0
barrier = 0.80
E_trap = 0.42
sigma = 1e-15 * 1e-4
m_dos, m_th = 1.08 * m0, 0.26 * m0
t1, t2, t_p = 10e-3, 50e-3, 1e-3
peak, centre, spread, background = 1e13 * cm3, 1.6 * um, 0.3 * um, 2e12 * cm3
V_pulse = np.array([0.2, 0.5, 0.9, 1.4, 2.0, 2.7, 3.5, 4.4, 5.4, 6.5, 7.7])


def trap_density(x):
    return background + peak * np.exp(-(x - centre) ** 2 / (2 * spread ** 2))


def band_density(T):
    return 2 * (m_dos * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5


def capture_coefficient(T):
    return sigma * np.sqrt(3 * kB * T / m_th)


def emission_rate(T):
    return (capture_coefficient(T) * band_density(T)
            * np.exp(-q * E_trap / (kB * T)))


def gate(e):
    return np.exp(-e * t1) - np.exp(-e * t2)


# ---- rate window: formula against direct maximization ----
e_n = np.log(t2 / t1) / (t2 - t1)
best = minimize_scalar(lambda r: -gate(r), bounds=(1, 400), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x / e_n - 1) < 1e-5
T = brentq(lambda temp: np.log(emission_rate(temp) / e_n), 100, 400)
Vt = kB * T / q
c_n = capture_coefficient(T)
n1 = e_n / c_n
N_c = band_density(T)
V_d = barrier - Vt * np.log(N_c / N_D)
g = gate(e_n)

# ---- equivalent sharp filling edge: quadrature against E1 ----
s = np.linspace(-40, 40, 400001)
u = np.exp(s)
for a in (e_n * t_p, 1e-3, 1.0, 5.0):
    occupancy = u / (1 + u) * (-np.expm1(-a * (1 + u)))
    assert abs((40 - trapezoid(occupancy, s)) - exp1(a)) < 1e-5


# ---- derived formulas for uniform doping ----
def width(V):
    return np.sqrt(2 * eps * (V_d + V - Vt) / (q * N_D))


def edge_distance(phi):
    return np.sqrt(2 * eps * (phi - Vt) / (q * N_D))


phi_long = Vt * np.log(N_D / n1)
phi_e = phi_long - Vt * exp1(e_n * t_p)
lam, lam_long = edge_distance(phi_e), edge_distance(phi_long)
W_pulse = width(V_pulse)
x_edge = W_pulse - lam
x_rest = width(V_R) - lam_long
L_D = np.sqrt(eps * Vt / (q * N_D))
w_edge = L_D ** 2 / lam

# ---- simulation of the experiment ----
h = 4e-9
x = np.arange(0, 5 * um + h / 2, h)


def jacobian(psi):
    n = N_D * np.exp(psi[1:] / Vt)
    ab = np.ones((3, len(x) - 1))
    ab[1] = -2 - q * h ** 2 / eps * n / Vt
    ab[1, -1] += 1
    return ab, n


def solve_potential(V, filled, guess=None):
    surface = V_d + V
    if guess is None:
        W0 = np.sqrt(2 * eps * surface / (q * N_D))
        guess = -surface * np.clip(1 - x / W0, 0, None) ** 2
    psi = guess.copy()
    psi[0] = -surface
    for _ in range(300):
        ab, n = jacobian(psi)
        right = np.append(psi[2:], psi[-1])
        residual = (right - 2 * psi[1:] + psi[:-1]
                    + q * h ** 2 / eps * (N_D - filled[1:] - n))
        # the fixed charge never exceeds N_D, so the potential is never > 0
        new = np.minimum(psi[1:] + solve_banded((1, 1), ab, -residual), 0)
        change = np.max(np.abs(new - psi[1:]))
        psi[1:] = new
        if change < 1e-8:
            return psi
    raise RuntimeError("Poisson solver did not converge")


def capacitance(psi):
    ab, _ = jacobian(psi)
    rhs = np.zeros(len(x) - 1)
    rhs[0] = -1.0
    response = solve_banded((1, 1), ab, rhs)
    return eps * (1 - response[0]) / h


def evolve(V, f, psi, times, N_T):
    for dt in np.diff(times):
        n = N_D * np.exp(psi / Vt)
        f_inf = n / (n + n1)
        f = f_inf + (f - f_inf) * np.exp(-c_n * (n + n1) * dt)
        psi = solve_potential(V, N_T * f, psi)
    return f, psi


def experiment(N_T):
    f_rest = np.zeros_like(x)
    psi = solve_potential(V_R, N_T * f_rest)
    rest_times = np.append(0, np.geomspace(1e-8, 40 / e_n, 50))
    f_rest, psi = evolve(V_R, f_rest, psi, rest_times, N_T)
    C_rest = capacitance(psi)
    readings, fillings = [], []
    for V in V_pulse:
        psi = solve_potential(V, N_T * f_rest)
        pulse_times = np.append(0, np.geomspace(1e-8, t_p, 14))
        f, psi = evolve(V, f_rest, psi, pulse_times, N_T)
        fillings.append(f)
        psi = solve_potential(V_R, N_T * f)
        f, psi = evolve(V_R, f, psi, np.linspace(0, t1, 9), N_T)
        C1 = capacitance(psi)
        f, psi = evolve(V_R, f, psi, np.linspace(t1, t2, 11), N_T)
        readings.append((C1, capacitance(psi)))
    return C_rest, np.array(readings), fillings


def window_density(C_rest, readings, edges):
    S = (readings[:, 1] - readings[:, 0]) / C_rest
    D = S[:-1] - S[1:]
    W = eps / C_rest
    return D, 2 * N_D * W ** 2 * D / (g * (edges[1:] ** 2 - edges[:-1] ** 2))


C_rest, readings, fillings = experiment(trap_density(x))
W_R = eps / C_rest
assert abs(W_R / width(V_R) - 1) < 0.005
D, recovered = window_density(C_rest, readings, x_edge)
true_mean = np.array([
    2 * quad(lambda y: y * trap_density(y), a, b)[0] / (b * b - a * a)
    for a, b in zip(x_edge[:-1], x_edge[1:])])
error = np.max(np.abs(recovered - true_mean)) / peak
assert error < 0.03

# ---- simulated filling edge: position and width ----
k_mid = 4
inside = x < W_pulse[k_mid]
empty = 1 - fillings[k_mid][inside]
edge_sim = trapezoid(empty, x[inside])
edge_std = np.sqrt(trapezoid(2 * x[inside] * empty, x[inside]) - edge_sim ** 2)
std_formula = np.pi * w_edge / np.sqrt(6)
assert abs(edge_sim - x_edge[k_mid]) < 6e-9
assert abs(edge_std / std_formula - 1) < 0.15

# ---- the common region cancels: decay rates of single and difference ----
first, last = readings[0], readings[-1]
rate_single = np.log((last[0] - C_rest) / (last[1] - C_rest)) / (t2 - t1)
rate_difference = np.log((first[0] - last[0]) / (first[1] - last[1])) / (t2 - t1)
assert abs(rate_difference / e_n - 1) < 0.01
assert abs(rate_single / e_n - 1) > 2 * abs(rate_difference / e_n - 1)

# ---- neglecting lam displaces the profile ----
_, naive = window_density(C_rest, readings, W_pulse)
top, top_naive = np.argmax(recovered), np.argmax(naive)
mid = 0.5 * (x_edge[1:] + x_edge[:-1])
mid_naive = 0.5 * (W_pulse[1:] + W_pulse[:-1])
assert np.max(np.abs(naive - np.interp(mid_naive, x, trap_density(x)))) > 5 * error * peak

# ---- ten times more traps: the dilute limit fails visibly ----
C10, readings10, _ = experiment(10 * trap_density(x))
_, recovered10 = window_density(C10, readings10, x_edge)
error10 = np.max(np.abs(recovered10 - 10 * true_mean)) / (10 * peak)
assert error10 > error

# ---- differential formula with graded doping (depletion approximation) ----
slope = 0.3 / um


def doping(y):
    return N_D * (1 + slope * y)


def moment(W):
    return N_D * (W ** 2 / 2 + slope * W ** 3 / 3)


def root(function, low, high):
    return brentq(function, low, high, xtol=1e-20, rtol=1e-15)


def graded_edges(V):
    W = root(lambda y: q * moment(y) / eps - V_d - V, 1e-9, 20 * um)

    def drop(y):
        d = W - y
        return q * N_D / eps * ((1 + slope * y) * d ** 2 / 2
                                + slope * d ** 3 / 3) - phi_e
    return W, root(drop, 0.0, W)


W_g, x_common = graded_edges(V_R)


def graded_signal(V):
    charge = quad(lambda y: y * 0.1 * trap_density(y), graded_edges(V)[1],
                  x_common, epsabs=0, epsrel=1e-12)[0]
    W1, W2 = [root(lambda y: moment(y) - moment(W_g) - charge * np.exp(-e_n * t),
                   0.5 * W_g, 2 * W_g) for t in (t1, t2)]
    return W_g / W2 - W_g / W1


graded_errors = []
for V in (1.5, 3.0, 5.0):
    dV = 0.01
    dS = (graded_signal(V + dV) - graded_signal(V - dV)) / (2 * dV)
    W_p, x_p = graded_edges(V)
    mean_doping = quad(doping, x_p, W_p)[0] / (W_p - x_p)
    value = (-dS * q / eps * W_p * mean_doping * doping(W_g) * W_g ** 2
             / (g * x_p))
    graded_errors.append(abs(value / (0.1 * trap_density(x_p)) - 1))
assert max(graded_errors) < 0.005

# ---- sizes of neglected effects in the window with the highest recovered density ----
F_top = q * N_D * (W_R - mid[top]) / eps
F_max = q * N_D * W_R / eps
coulomb_lowering = np.sqrt(q * F_top / (np.pi * eps))
coulomb_factor = np.exp(coulomb_lowering / Vt)
tau = hbar / (2 * kB * T)
tunnel_factor = np.exp((q * F_top) ** 2 * tau ** 3 / (3 * m_th * hbar))
gate_change = gate(e_n * tunnel_factor) / g - 1
n_donor = N_c * np.exp(-0.045 / Vt) / 2
ionized = (-n_donor + np.sqrt(n_donor ** 2 + 4 * n_donor * N_D)) / (2 * N_D)
noise = 1e-6
noise_density = (2 * noise * 2 * N_D * W_R ** 2
                 / (g * (x_edge[top + 1] ** 2 - x_edge[top] ** 2)))

# ---- output ----
print(f"doping {N_D/cm3:.1e} cm^-3, rest bias {V_R:.1f} V, barrier {barrier:.2f} V")
print(f"trap depth {E_trap:.2f} eV, cross-section {sigma*1e4:.1e} cm^2")
print(f"relative permittivity {eps/sc.epsilon_0:.1f}")
print(f"masses: density of states {m_dos/m0:.2f}, thermal {m_th/m0:.2f} m_e")
print(f"trap peak {peak/cm3:.1e}, background {background/cm3:.1e} cm^-3")
print(f"peak depth {centre/um:.2f} um, Gaussian sigma {spread/um:.2f} um")
print(f"t1 {t1*1e3:.0f} ms, t2 {t2*1e3:.0f} ms, pulse length {t_p*1e3:.0f} ms")
print(f"emission rate at maximum {e_n:.2f} s^-1, gate factor g {g:.4f}")
print(f"temperature {T:.1f} K, kT/q {Vt*1e3:.2f} mV")
print(f"N_c {N_c/cm3:.3e} cm^-3, capture coefficient {c_n*1e6:.3e} cm^3/s")
print(f"n1 {n1/cm3:.3e} cm^-3, diffusion potential {V_d:.4f} V")
print(f"e*t_p {e_n*t_p:.4f}, E1(e*t_p) {exp1(e_n*t_p):.3f}")
print(f"phi_e {phi_e:.4f} V, long-pulse value {phi_long:.4f} V")
print(f"lambda {lam/um:.4f} um, long-pulse value {lam_long/um:.4f} um")
print(f"rest width W: simulated {W_R/um:.4f}, formula {width(V_R)/um:.4f} um")
print(f"rest capacitance {C_rest*1e5:.3f} nF/cm^2")
print(f"rest crossing depth x_R {x_rest/um:.4f} um")
print("V_A V | V_B V | x_A um | x_B um | D 1e-6 | found | true 1e12 cm^-3")
for i in range(len(D)):
    print(f"{V_pulse[i]:.1f} | {V_pulse[i+1]:.1f} | {x_edge[i]/um:.4f} | "
          f"{x_edge[i+1]/um:.4f} | {D[i]*1e6:.2f} | "
          f"{recovered[i]/cm3/1e12:.3f} | {true_mean[i]/cm3/1e12:.3f}")
print(f"largest error / Gaussian peak: {100*error:.2f} %")
print(f"same with ten times more traps: {100*error10:.2f} %")
print(f"highest window: centre {mid[top]/um:.3f} um")
print(f"highest window with lambda = 0: centre {mid_naive[top_naive]/um:.3f} um,"
      f" density {naive[top_naive]/cm3:.3e} cm^-3")
print(f"filling edge at {V_pulse[k_mid]:.1f} V: simulated {edge_sim/um:.4f},"
      f" formula {x_edge[k_mid]/um:.4f} um")
print(f"Debye length {L_D*1e9:.1f} nm, edge scale w {w_edge*1e9:.1f} nm")
print(f"edge std: simulated {edge_std*1e9:.1f}, formula {std_formula*1e9:.1f} nm")
print(f"decay rate: single {V_pulse[-1]:.1f} V pulse {rate_single:.2f} s^-1")
print(f"decay rate: difference {V_pulse[0]:.1f} V - {V_pulse[-1]:.1f} V pulses"
      f" {rate_difference:.2f} s^-1")
print(f"graded doping, slope {slope*um:.1f} per um: error"
      f" {100*max(graded_errors):.3f} %")
print(f"field in highest window {F_top/1e8:.4f}, maximum {F_max/1e8:.4f} MV/cm")
print(f"Coulombic lowering {coulomb_lowering*1e3:.1f} meV,"
      f" rate factor {coulomb_factor:.1f}")
print(f"phonon-assisted tunnelling: rate factor {tunnel_factor:.3f},"
      f" change of g {100*gate_change:.3f} %")
print(f"ionized fraction of 0.045 eV donors {ionized:.4f}")
print(f"noise {noise:.0e} of C per reading: density noise"
      f" {noise_density/cm3:.2e} cm^-3")
print("all assertions hold")
```

It prints:

```
doping 1.0e+15 cm^-3, rest bias 10.0 V, barrier 0.80 V
trap depth 0.42 eV, cross-section 1.0e-15 cm^2
relative permittivity 11.7
masses: density of states 1.08, thermal 0.26 m_e
trap peak 1.0e+13, background 2.0e+12 cm^-3
peak depth 1.60 um, Gaussian sigma 0.30 um
t1 10 ms, t2 50 ms, pulse length 1 ms
emission rate at maximum 40.24 s^-1, gate factor g 0.5350
temperature 213.6 K, kT/q 18.41 mV
N_c 1.692e+19 cm^-3, capture coefficient 1.933e-08 cm^3/s
n1 2.082e+09 cm^-3, diffusion potential 0.6208 V
e*t_p 0.0402, E1(e*t_p) 2.676
phi_e 0.1915 V, long-pulse value 0.2408 V
lambda 0.4732 um, long-pulse value 0.5363 um
rest width W: simulated 3.7038, formula 3.7028 um
rest capacitance 2.797 nF/cm^2
rest crossing depth x_R 3.1665 um
V_A V | V_B V | x_A um | x_B um | D 1e-6 | found | true 1e12 cm^-3
0.2 | 0.5 | 0.5455 | 0.7208 | 8.98 | 2.074 | 2.066
0.5 | 0.9 | 0.7208 | 0.9207 | 15.47 | 2.418 | 2.392
0.9 | 1.4 | 0.9207 | 1.1360 | 33.05 | 3.827 | 3.757
1.4 | 2.0 | 1.1360 | 1.3613 | 79.42 | 7.238 | 7.143
2.0 | 2.7 | 1.3613 | 1.5933 | 147.70 | 11.047 | 11.047
2.7 | 3.5 | 1.5933 | 1.8301 | 173.88 | 11.002 | 11.095
3.5 | 4.4 | 1.8301 | 2.0702 | 128.13 | 7.016 | 7.058
4.4 | 5.4 | 2.0702 | 2.3129 | 73.14 | 3.527 | 3.521
5.4 | 6.5 | 2.3129 | 2.5574 | 52.28 | 2.251 | 2.243
6.5 | 7.7 | 2.5574 | 2.8035 | 52.08 | 2.025 | 2.020
largest error / Gaussian peak: 0.95 %
same with ten times more traps: 5.06 %
highest window: centre 1.477 um
highest window with lambda = 0: centre 2.185 um, density 8.620e+12 cm^-3
filling edge at 2.0 V: simulated 1.3643, formula 1.3613 um
Debye length 109.1 nm, edge scale w 25.2 nm
edge std: simulated 32.5, formula 32.3 nm
decay rate: single 7.7 V pulse 41.83 s^-1
decay rate: difference 0.2 V - 7.7 V pulses 40.25 s^-1
graded doping, slope 0.3 per um: error 0.028 %
field in highest window 0.0344, maximum 0.0573 MV/cm
Coulombic lowering 41.2 meV, rate factor 9.4
phonon-assisted tunnelling: rate factor 1.023, change of g -0.022 %
ionized fraction of 0.045 eV donors 0.9986
noise 1e-06 of C per reading: density noise 1.50e+11 cm^-3
all assertions hold
```
